# Minimum supply voltage of a subthreshold inverter

## 1. What scaling and symmetry settle

Two transistors in series, an n device to ground and a p device to the supply \(V_{DD}\), share an input voltage \(V_{in}\) and an output node \(V_{out}\). In subthreshold operation, carriers reach the output by thermal emission over a barrier. Temperature then supplies one voltage,

\[
v_T=\frac{kT}{q},
\]

where \(q>0\) is the elementary charge. If the devices match, their barrier height at zero gate voltage multiplies both currents equally and cancels when the currents are equated. The gain is dimensionless and can then depend only on \(V_{DD}/v_T\). A supply defined by unit gain must have the form

\[
V_{min}=c\,\frac{kT}{q},
\]

with \(c\) a pure number.

Symmetry says where to look. Exchanging the two devices replaces \(V_{in}\) by \(V_{DD}-V_{in}\) and \(V_{out}\) by \(V_{DD}-V_{out}\). The transfer curve is unchanged by this exchange, so it passes through \(V_{in}=V_{out}=V_{DD}/2\). The remaining task is to find the slope there, which will give \(c=2\ln2\).

From here on, \(x=V_{in}/v_T\), \(y=V_{out}/v_T\) and \(d=V_{DD}/v_T\).

## 2. The current of one device

Measure energy from the source Fermi level, and let the barrier top of the n device lie at \(E_b\). The assumptions are:

- carriers at the barrier top are nondegenerate, \(E_b\gg kT\);
- the gate moves the barrier one for one, \(E_b=E_0-qV_{in}\), and the drain does not move it;
- there is no tunnelling or other leakage, and the next stage draws no steady current.

Let \(M(\varepsilon)\) count the conducting modes at energy \(\varepsilon\) above the barrier top, including spin and valleys. The source occupation is \(e^{-(E_b+\varepsilon)/kT}\). A drain at \(+V_{out}\) has its electron Fermi level lower by \(qV_{out}\), which multiplies its occupation by \(e^{-y}\). The net current is the difference of the two fluxes:

\[
I_n=\frac{q}{h}\int_0^\infty M(\varepsilon)\,e^{-(E_b+\varepsilon)/kT}(1-e^{-y})\,d\varepsilon
=I_0e^{x}(1-e^{-y}),
\]

\[
I_0=\frac{q}{h}e^{-E_0/kT}\int_0^\infty M(\varepsilon)e^{-\varepsilon/kT}\,d\varepsilon .
\]

Masses, valleys and subbands enter through \(M\), and so affect only \(I_0\).

The p device has its source at \(V_{DD}\). Its gate drive is \(V_{DD}-V_{in}\) and its drain bias is \(V_{DD}-V_{out}\). For a mirror-image device with the same \(I_0\),

\[
I_p=I_0e^{d-x}\left(1-e^{-(d-y)}\right).
\]

## 3. The transfer curve and its slope

In the steady state \(I_n=I_p\). The prefactor \(I_0\) cancels, and the logarithm gives

\[
x+\ln(1-e^{-y})=d-x+\ln\left(1-e^{-(d-y)}\right).
\]

To differentiate, use

\[
\frac{d}{dy}\ln(1-e^{-y})=\frac{e^{-y}}{1-e^{-y}}=\frac1{e^y-1}.
\]

The last logarithm depends on \(d-y\), so its derivative with respect to \(y\) has the opposite sign. Hence

\[
dx+\frac{dy}{e^y-1}=-dx-\frac{dy}{e^{d-y}-1},
\]

and collecting terms gives

\[
\frac{dy}{dx}=-\frac{2}{\dfrac1{e^y-1}+\dfrac1{e^{d-y}-1}} .
\]

The factor 2 arises because the input strengthens one device while weakening the other. The denominator is the sum of the two output conductances, each divided by the common current.

At \(y=d/2\) the two terms in the denominator are equal, so

\[
A=-(e^{d/2}-1),\qquad |A|=e^{V_{DD}/2v_T}-1 .
\]

Unit gain requires \(e^{d/2}=2\), or

\[
\boxed{V_{min}=2\frac{kT}{q}\ln2}
\]

At 300 K, \(v_T=25.852\) mV and \(V_{min}=2(25.852)(0.6931)=35.8\) mV.

For \(d\ll1\) the gain is approximately \(d/2\): both devices behave nearly as resistors, whose large output conductance suppresses the gain. For \(d\gg1\) it grows as \(e^{d/2}\), because the drain flux returning over each barrier becomes negligible. Real gain eventually saturates, as section 5 shows.

**No other point has more gain.** Let \(g(y)=1/(e^y-1)\). Its second derivative is

\[
g''(y)=\frac{e^y(e^y+1)}{(e^y-1)^3}>0 .
\]

Convexity gives \(g(y)+g(d-y)\ge2g(d/2)\), with equality at \(y=d/2\). The denominator of the slope is therefore smallest at the midpoint. Below \(V_{min}\) every small signal difference shrinks at each stage of a chain.

## 4. Why unit gain matters: the latch

Connect two identical inverters in a ring, so that the output of each is the input of the other. Let \(X=e^x\), \(Y=e^y\) and \(D=e^d\). The current balance of the first inverter is

\[
\frac{X^2}{D}\left(1-\frac1Y\right)=1-\frac YD .
\]

Multiplication by \(DY\) gives \(X^2(Y-1)=Y(D-Y)\), and the second inverter gives the same equation with \(X\) and \(Y\) exchanged:

\[
X^2Y-X^2=DY-Y^2,\qquad Y^2X-Y^2=DX-X^2 .
\]

Add them. The squares cancel, leaving \(XY(X+Y)=D(X+Y)\), so \(XY=D\). Subtract the second from the first and move all terms to the left:

\[
(X-Y)\left[XY-2(X+Y)+D\right]=0 .
\]

One solution is \(X=Y=\sqrt D\), the midpoint. The other uses \(XY=D\) in the bracket, which gives \(X+Y=D\). Then \(X\) and \(Y\) are the roots of \(z^2-Dz+D=0\):

\[
z_\pm=\frac{D\pm\sqrt{D^2-4D}}2 .
\]

These are real and distinct when \(D>4\), that is, when \(V_{DD}>2v_T\ln2\). The latch threshold and the unit-gain condition coincide.

Stability follows from the loop gain. Near a steady state, let each node relax toward the static output of its inverter:

\[
\tau_1\dot y=f(x)-y,\qquad \tau_2\dot x=f(y)-x .
\]

The linearized matrix has negative trace and determinant \((1-A_1A_2)/\tau_1\tau_2\), where \(A_1\) and \(A_2\) are the two slopes. The state is stable if \(A_1A_2<1\). At the midpoint \(A_1A_2=(\sqrt D-1)^2\), which exceeds 1 for \(D>4\). At the outer states \(D/Y=X\), so the slope of section 3 becomes

\[
A_1=-\frac{2(X-1)(Y-1)}{X+Y-2}=-\frac2{D-2},
\]

because \((X-1)(Y-1)=XY-(X+Y)+1=1\). The expression is symmetric in \(X\) and \(Y\), so \(A_2=A_1\). The product \(4/(D-2)^2\) is below 1 for \(D>4\), and both outer states are stable.

Iterating the transfer curve from a low input at \(1.1V_{min}=39.42\) mV gave levels of 9.97 and 29.45 mV. At \(2V_{min}\), where \(D=16\), the roots are 1.072 and 14.928. Their logarithms times \(v_T\) are 1.79 and 69.88 mV, as the iteration also found. At \(0.9V_{min}\) both nodes settled at 16.13 mV, half the supply. Just above threshold a latch has two states, but they are poorly separated.

## 5. Imperfect gate control

Suppose the barrier of each device falls by \(q(aV_g+bV_d)\), where \(V_g\) and \(V_d\) are gate and drain voltages measured toward conduction from its own source. The balance becomes

\[
ax+by+\ln(1-e^{-y})=a(d-x)+b(d-y)+\ln\left(1-e^{-(d-y)}\right).
\]

Differentiation at the midpoint gives

\[
2a\,dx+2\left[b+\frac1{e^{d/2}-1}\right]dy=0,
\qquad
|A|=\frac a{b+1/(e^{d/2}-1)} .
\]

Setting \(|A|=1\) requires \(1/(e^{d/2}-1)=a-b\), and therefore

\[
V_{min}=2v_T\ln\left(1+\frac1{a-b}\right),\qquad a>b .
\]

At large supply the gain approaches \(a/b\). If \(a\le b\), no supply gives unit gain in this linear-coupling model. With \(b=0\) and \(a=1/n\), where \(n\) is the subthreshold ideality factor, the result is \(V_{min}=2v_T\ln(1+n)\).

## 6. A thin silicon film at 300 K

Consider a silicon film of thickness \(t=5\) nm between two gates of length \(L=20\) nm, with oxide thickness \(t_{ox}=1\) nm and width \(W=100\) nm. The barrier at zero gate voltage is 0.35 eV, and the load is \(C=0.2\) fF. The transport mass in the lowest subband is \(m=0.19\) electron masses. These are rough values for a thin-film silicon transistor. The p device is taken as an exact mirror image, an idealization because holes in silicon have different bands.

At the limit the midpoint barrier is \(0.35-0.018=0.332\) eV, or about \(12.8\,kT\), so the Boltzmann approximation is good. With full Fermi functions in the ballistic current, solving numerically for unit gain gave 35.839 mV, against 35.838 mV from the formula. The same numerical inverter had midpoint gains of 0.472, 1.630 and 5.917 at supplies of 20, 50 and 100 mV. For 50 mV the formula gives \(e^{50/51.704}-1=1.630\).

For two valleys and two spins, \(M=4W\sqrt{2m\varepsilon}/(\pi\hbar)\). Using \(\int_0^\infty\sqrt\varepsilon\,e^{-\varepsilon/kT}d\varepsilon=\tfrac{\sqrt\pi}2(kT)^{3/2}\), the midpoint current is

\[
I=W\frac{4q}{h}\frac{\sqrt{2m}}{\pi\hbar}\frac{\sqrt\pi}{2}(kT)^{3/2}e^{-E_0/kT}e^{d/2}(1-e^{-d/2})
\approx0.054\ \text{nA}.
\]

A rough time scale is \(C(V_{DD}/2)/I\approx67\) ns. It is not the delay itself, because the two device currents cancel at the midpoint; after a full input step, the output would reach half the supply in about 30 ns starting from \(V_{DD}\), or about 24 ns starting from its steady value of 30.9 mV at zero input. At fixed full drain bias, raising the gate from 0 to \(V_{DD}\) multiplies the current by \(e^d=4\). Unit gain is thus reached with very little separation between on and off currents.

With infinitely high walls at the film surfaces, higher subbands, including those with anisotropic in-plane mass, raise the current by a factor of 1.438. A finite oxide barrier of 3.1 eV lowers the light-mass levels and makes the factor about 1.7 to 1.8, depending on the oxide mass. The numerically found minimum supply stays at 35.839 mV, as the cancellation of \(I_0\) requires.

## 7. Sizing the neglected effects

**Drain coupling.** Let \(\phi(z)\) be the film potential at distance \(z\) from the source, taken as uniform across the thickness. This is a rough approximation for a 5 nm film. Gauss's law, with two gates and negligible channel charge, gives

\[
\epsilon_{Si}t\,\phi''=\frac{2\epsilon_{ox}}{t_{ox}}(\phi-V_g),\qquad
\lambda=\sqrt{\frac{\epsilon_{Si}tt_{ox}}{2\epsilon_{ox}}}=2.74\ \text{nm},
\]

for relative permittivities 11.7 and 3.9. The solution with fixed end potentials is

\[
\phi-V_g=\frac{(\phi_0-V_g)\sinh\frac{L-z}\lambda+(\phi_L-V_g)\sinh\frac z\lambda}{\sinh(L/\lambda)} .
\]

At small drain bias the barrier top is near \(z=L/2\). There each end contributes with weight

\[
b=\frac{\sinh(L/2\lambda)}{\sinh(L/\lambda)}=\frac1{2\cosh(L/2\lambda)}=0.0259,
\]

and the gate has weight \(a=1-2b=0.9481\). Thus \(V_{min}=51.704\ln(1+1/0.9222)=38.0\) mV. Letting the potential vary across the film and oxide lengthens \(\lambda\) to 3.15 nm and makes the centre of the film more exposed to the drain than its surfaces. Averaging the potential over the electron density of the lowest subband then raises this estimate to about 39.7 mV.

**Traps and channel charge.** A trap density \(D_{it}=10^{11}\) per eV and cm² at each interface has capacitance \(C_{it}=q^2D_{it}\), with \(D_{it}\) per unit energy. For a uniform film potential, \(C_{ox}(dV_g-d\phi)=C_{it}d\phi\), so \(n=1+C_{it}/C_{ox}=1.0046\). This raises the limit to 36.0 mV. The mobile channel charge has a capacitance of about \(10^{-5}\) of the combined gate capacitance and is negligible here.

**Tunnelling.** For a rectangular barrier, take the WKB transmission \(e^{-2L\sqrt{2m\varepsilon}/\hbar}\) at depth \(\varepsilon\) below the top. At 20 nm, tunnelling through this shape adds 1.0 percent to the midpoint current, and the minimum supply remains 35.839 mV. The rectangle understates the current, because the film potential found above gives a rounded barrier that is much thinner near its top. The same WKB estimate for that barrier adds a little over a quarter. WKB overstates transmission near a rounded top and ignores reflection above it; the exact transmission gives a net excess of only about 6 percent. Either way the minimum supply, with drain coupling included, rises only from 38.0 to 38.3 mV (WKB) or 38.4 mV (exact). The added current comes mainly from states near the top. At fixed depth their transmission changes only slightly with the gate, and their occupation follows the barrier as \(e^{-E_b/kT}\), so they mostly change \(I_0\).

At 5 nm, with ideal gate control retained, the tunnelling current is 2.69 times the thermionic current at the original limit, and the minimum supply becomes 49.2 mV. These values place the source band edge 0.05 eV below the Fermi level; moving the edge from 0 to 0.15 eV below it changes the supply from about 45 to 52 mV. WKB is only approximate for so abrupt a barrier; the exact transmission of the same rectangle gives about 52 mV if source and drain have the same band edge, and about 56 mV if the drain edge drops with the drain bias. Carriers now also pass deep below the top. At fixed carrier energy,

\[
-kT\frac{d\ln\mathcal T}{dE_b}=kT\frac L\hbar\sqrt{\frac{2m}{\varepsilon}}\approx0.5
\]

for \(\varepsilon=0.332\) eV, half the thermionic value of 1. The gate controls this current less strongly. The comparison isolates tunnelling: for the same film at 5 nm, the formulas above give \(b\approx0.35\) and \(a\approx0.31\), so drain coupling alone would prevent unit gain in that model.

**Mismatch.** Let the n barrier be lower by \(q\Delta\), and write \(\delta=\Delta/v_T\). The left side of the logarithmic balance gains \(\delta\). This is the same as replacing \(x\) by \(x+\delta/2\), so the transfer curve slides along the input axis and its largest gain is unchanged. But a ring of two such identical inverters has a steady state at \(x=y\), now away from the steepest point, and that state becomes unstable only when the gain there exceeds 1. The supply sought here is therefore the one that gives unit gain at \(x=y\). Setting \(x=y=d/2+u\) and expanding near \(e^{d/2}=2\) gives \(4u+\delta=0\), so \(u=-\delta/4\). Since \(g''(\ln2)=6\), the gain at this switching point is

\[
|A|\approx\frac2{2+6u^2}\approx1-3u^2 .
\]

At the limit, \(d|A|/dd=e^{d/2}/2=1\), so \(d\) must rise by \(3u^2=3\delta^2/16\). For \(\Delta=20\) mV, \(\delta=0.774\) and the increase is about 2.9 mV. The full numerical solution gives a minimum of 38.7 mV.

This small cost requires both inverters to have the same shift. If only one is shifted by 20 mV, the ring needs about 55 mV to have two stable states; if the two are shifted in opposite directions, it needs about 66 mV. The unequal switching points then favour one state, and the other disappears unless the supply is raised.

**Noise.** Hold the input at the midpoint and let carriers cross independently, with forward rate \(r\) in each device. Forward p flux and returning n flux raise the output; the other two fluxes lower it. If \(N\) is the excess positive charge in units of \(q\), then \(y=d/2+\epsilon N\), with \(\epsilon=q^2/(CkT)\). To first order,

\[
\frac{d\langle N\rangle}{dt}=r\left\langle e^{-y}-e^{-(d-y)}\right\rangle\approx-2re^{-d/2}\epsilon\langle N\rangle .
\]

The total crossing rate is \(2r(1+e^{-d/2})\), and each crossing adds one unit to the spread, so

\[
\frac{d\langle N^2\rangle}{dt}=-4re^{-d/2}\epsilon\langle N^2\rangle+2r(1+e^{-d/2}) .
\]

In the steady state, multiplying \(\langle N^2\rangle\) by \((q/C)^2\) gives

\[
\langle\delta V^2\rangle=\frac{kT}{2C}(e^{d/2}+1).
\]

At \(d=0\) this is the equilibrium value \(kT/C\); at the gain limit it is \(1.5kT/C\), or 5.57 mV rms here. Summing the stationary probabilities of single-electron steps, with each rate taken at the mean voltage of its step, gave 5.56 mV. Half the supply is 17.9 mV, so noise is a serious restriction for this small load.

## 8. What the limit means for real devices

Unit gain is a static threshold, whereas useful logic also needs noise margin, speed and tolerance to variation. These call for a supply above 36 mV. The example's 0.2 fF load is small for a gate driving long wires; a larger load reduces voltage noise but lengthens the delay. Real n and p films also differ, and their currents must be balanced by design. In the separate estimates at 20 nm, drain coupling raises the required supply by about 2 to 4 mV. A 20 mV mismatch costs about 3 mV if both inverters of a latch have the same shift, but about 30 mV if their shifts are opposite. Random variation between devices can therefore matter far more than drain coupling. Band-to-band tunnelling was not sized. Gate leakage was left out of the model, but it may not be small here: a rough tunnelling estimate for 1 nm of SiO₂ over a degenerate source or drain gives 0.04 to 0.14 nA per nanometre of gate overlap at half the supply, comparable to the 0.054 nA channel current. The estimates above therefore presume a physically thicker insulator of the same capacitance, or no overlap.

With the other assumptions held, the limit scales with absolute temperature: 9.2 mV at 77 K and 47.8 mV at 400 K. The 20 nm film of the example would not follow this rule on cooling, because thermal emission falls faster than tunnelling. With its rounded barrier, the WKB estimate gives a minimum supply of 20 to 22 mV at 77 K, depending on the source band edge and on how the barrier height is referenced. The ideal limit applies to the two-transistor inverter made of matched thermionic switches whose barriers follow the gate at most one for one. Other circuits of the same switches can go lower: a suitably sized six-transistor Schmitt inverter, which uses internal positive feedback, approaches unit gain at about 31.5 mV at 300 K. A device that filters carrier energies, or amplifies the gate's effect on its barrier, lies outside these assumptions. The result is therefore not a thermodynamic bound on all logic. The numerical output below lists the main computed values.

## Computed results

```
Temperature: 300 K
Thermal voltage kT/q: 25.852 mV
Minimum supply, formula: 35.838 mV
Minimum supply, Fermi quadrature: 35.839 mV
Relative degeneracy shift: 8e-06 (bound includes numerical error)
Midpoint gain at 20 mV supply: 0.472
Midpoint gain at 50 mV supply: 1.630
Midpoint gain at 100 mV supply: 5.917
Latch at 0.9 x minimum (32.25 mV): low 16.13, high 16.13 mV
Latch at 1.1 x minimum (39.42 mV): low 9.97, high 29.45 mV
Latch at 2.0 x minimum (71.68 mV): low 1.79, high 69.88 mV
Film 5 nm, oxide 1 nm, gate 20 nm, width 100 nm
Transport masses: 0.19, 0.92 electron masses
Barrier at zero gate voltage: 0.35 eV
Source band edge below Fermi level: 0.05 eV
On/off current ratio at the limit: 4.000
Midpoint current, lowest subband: 0.054 nA
Delay estimate C(VDD/2)/I: 66.96 ns
Current factor from higher subbands: 1.438
Minimum supply with higher subbands: 35.839 mV
Tunnel/thermionic current, 20 nm: 0.0100
Minimum supply with tunnelling, 20 nm: 35.839 mV
Tunnel/thermionic current, 5 nm: 2.6855
Minimum supply with tunnelling, 5 nm: 49.208 mV
Electrostatic scale length: 2.739 nm
Gate share a: 0.9481; drain share b: 0.0259
Minimum supply with drain coupling: 37.975 mV
Trap density: 1e+11 /(eV cm2)
Trap ideality factor n: 1.0046
Minimum supply with traps: 35.959 mV
Channel/gate capacitance ratio: 9.7e-06
Threshold mismatch: 20 mV
Minimum supply with mismatch: 38.721 mV
Load capacitance: 0.2 fF
Output noise rms, linear formula: 5.574 mV
Output noise rms, electron steps: 5.560 mV
Ideal minimum supply at 77 K: 9.20 mV
Ideal minimum supply at 400 K: 47.78 mV
```
